**Pyroelectric coefficient at low temperature: linear and quantum-saturated Landau coefficients**

For a Landau energy with quadratic coefficient \(a(T)\), polarization \(P\) and differential susceptibility \(\chi\), the pyroelectric coefficient is \(p=-a'P\chi\), so the third law requires \(a'\to0\) when \(P\) and \(\chi\) stay finite and nonzero. The program asserts this formula against finite differences of numerically found minima for continuous, first-order and field-polarized paraelectric cases. It also asserts the Maxwell relation between \(p\) and the entropy, using a mixed derivative of the minimized free energy. Explicit sums over oscillator levels confirm \(\tau=\theta\coth(\theta/T)\), the mean mode energy divided by Boltzmann's constant, and its slope, the Einstein heat capacity per mode in units of that constant; here \(\theta\) is the saturation temperature. A further assertion confirms that acoustic modes make \(p\) vanish as \(T^3\). With rough parameters in the regime of lithium tantalate, the output shows that the linear law leaves \(p(0)=-30.6\) nC/(cm² K), while at 300 K it exceeds the saturated law by only 7% in magnitude. It also shows that, with the zero-field entropy taken from acoustic modes alone and their Debye temperature set to 200 K, the linear law would let one adiabatic removal of a 0.10 MV/cm field take the crystal from 13.4 K to absolute zero, whereas the model with acoustic modes cools by about 11 mK.

## Check in Python

```python
"""
Result under test: a Landau coefficient a = a0*(T - Tc) kept down to T = 0 leaves
a nonzero pyroelectric coefficient p = dP/dT, against the third law. Replacing T by
the mean quantum energy per lattice mode over k, tau(T) = theta*coth(theta/T), makes p vanish.

Free energy density: f = a P^2/2 + b P^4/4 + c P^6/6 - E P
P polarization, E field, T temperature, Tc temperature at which a = 0
(the transition temperature only if the transition is continuous),
theta = hbar*omega/(2 k) saturation temperature, k Boltzmann constant.
General formula: p = -(da/dT) * P / (a + 3 b P^2 + 5 c P^4).
Material parameters are rough values in the regime of lithium tantalate.
"""
import numpy as np
from scipy.constants import epsilon_0, k as k_B, e as q_e
from scipy.integrate import quad
from scipy.optimize import brentq


def equilibrium(a, b, c=0.0, field=0.0):
    """Positive polarization of lowest free energy (field >= 0)."""
    roots = np.roots([c, 0.0, b, 0.0, a, -field])
    real = [r.real for r in roots if abs(r.imag) < 1e-7 and r.real > 1e-9]
    energy = lambda P: a*P**2/2 + b*P**4/4 + c*P**6/6 - field*P
    P = min(real, key=energy)
    for _ in range(3):  # Newton polishing
        P -= (a*P + b*P**3 + c*P**5 - field) / (a + 3*b*P**2 + 5*c*P**4)
    return P


def slope(function, x, h):
    return (function(x + h) - function(x - h)) / (2*h)


def tau_einstein(T, theta):
    return theta / np.tanh(theta / T)


def heat_einstein(T, theta):
    x = theta / T
    return 4*x**2*np.exp(-2*x) / (1 - np.exp(-2*x))**2


def debye_function(x):
    integral = quad(lambda t: t**3/np.expm1(t), 0, min(x, 60.0),
                    epsabs=0, epsrel=1e-11, limit=200)[0]
    return 3*integral / x**3


def tau_debye(T, theta_D):
    return 3*theta_D/8 + T*debye_function(theta_D/T)


def heat_debye(T, theta_D):
    x = theta_D / T
    return 4*debye_function(x) - 3*x/np.expm1(x)


def entropy_debye(T, theta_D):
    x = theta_D / T
    return 4*debye_function(x)/3 - np.log1p(-np.exp(-x))


# ---- Tests in reduced units -------------------------------------------------
# Linear law: continuous, first-order, and field-polarized paraelectric cases.
for b_r, c_r, offset, E_r in [(1, 0, -1, 0), (-1, 1, -1, 0), (1, 0, 0.5, 0.2)]:
    P_lin = lambda T: equilibrium(T + offset, b_r, c_r, E_r)
    P_sat = lambda T: equilibrium(tau_einstein(T, 0.3) + offset, b_r, c_r, E_r)
    T_low = 1e-3
    P_r = P_lin(T_low)
    p_formula = -P_r/(T_low + offset + 3*b_r*P_r**2 + 5*c_r*P_r**4)
    p_numeric = slope(P_lin, T_low, 1e-4)
    assert abs(p_numeric/p_formula - 1) < 1e-5
    assert abs(p_numeric) > 0.05
    assert abs(slope(P_sat, 0.01, 1e-3)) < 1e-9

# Maxwell relation from the minimized free energy, saturated law.


def minimized_energy(T, E):
    a = tau_einstein(T, 0.3) - 1
    P = equilibrium(a, 1.0, 0.0, E)
    return a*P**2/2 + P**4/4 - E*P


h = 1e-3
T_r, E_r = 0.4, 0.05
dS_dE = -(minimized_energy(T_r+h, E_r+h) - minimized_energy(T_r+h, E_r-h)
          - minimized_energy(T_r-h, E_r+h) + minimized_energy(T_r-h, E_r-h))/(4*h*h)
a_r = tau_einstein(T_r, 0.3) - 1
P_r = equilibrium(a_r, 1.0, 0.0, E_r)
p_r = -heat_einstein(T_r, 0.3)*P_r/(a_r + 3*P_r**2)
assert abs(dS_dE/p_r - 1) < 1e-4
assert abs(slope(lambda T: equilibrium(tau_einstein(T, 0.3)-1, 1.0, 0.0, E_r),
                 T_r, 1e-4)/p_r - 1) < 1e-5

# Oscillator with omega^2 = omega0^2*(1+u): level sums give tau and its slope.
levels = np.arange(4000) + 0.5


def level_free_energy(u, T, theta):
    energies = 2*theta*np.sqrt(1 + u)*levels
    return energies[0] - T*np.log(np.sum(np.exp(-(energies-energies[0])/T)))


for T_r in (0.2, 1.0, 5.0):
    tau_numeric = 2*slope(lambda u: level_free_energy(u, T_r, 1.0), 0.0, 1e-4)
    assert abs(tau_numeric/tau_einstein(T_r, 1.0) - 1) < 1e-6
    energies = 2*levels
    weights = np.exp(-(energies - energies[0])/T_r)
    weights /= weights.sum()
    mean = np.sum(weights*energies)
    variance = np.sum(weights*(energies - mean)**2)
    assert abs(variance/T_r**2/heat_einstein(T_r, 1.0) - 1) < 1e-7
assert abs(tau_einstein(20.0, 1.0) - (20 + 1/60)) < 1e-5

# ---- Worked example: rough lithium tantalate regime -------------------------
curie_constant = 1.6e5      # K
Tc = 900.0                  # K
b = 2.1e9                   # V m^5/C^3
theta = 150.0               # K
theta_D = 200.0             # K, acoustic branches
volume_formula = 0.053e-27  # m^3 per formula unit (5 atoms)
field = 1.0e7               # V/m
breakdown_field = 3.0e7     # V/m, rough
a0 = 1/(epsilon_0*curie_constant)
acoustic_share = 3/30       # 3 of 30 branches, two formula units per cell

tau_lin = lambda T: T
tau_sat = lambda T: tau_einstein(T, theta)
tau_mix = lambda T: ((1-acoustic_share)*tau_einstein(T, theta)
                     + acoustic_share*tau_debye(T, theta_D))
slope_lin = lambda T: 1.0
slope_sat = lambda T: heat_einstein(T, theta)
slope_mix = lambda T: ((1-acoustic_share)*heat_einstein(T, theta)
                       + acoustic_share*heat_debye(T, theta_D))


def polarization(T, tau, E=0.0):
    return equilibrium(a0*(tau(T) - tau(Tc)), b, 0.0, E)


def pyro(T, tau, tau_slope):
    P = np.sqrt(a0*(tau(Tc) - tau(T))/b)
    return -a0*tau_slope(T)/(2*b*P)


for T in (50.0, 100.0, 300.0, 600.0):
    for tau, ts in ((tau_lin, slope_lin), (tau_sat, slope_sat), (tau_mix, slope_mix)):
        numeric = slope(lambda t: polarization(t, tau), T, 0.05)
        assert abs(numeric/pyro(T, tau, ts) - 1) < 1e-4
p0_lin = -0.5*np.sqrt(a0/(b*Tc))
assert abs(slope(lambda t: polarization(t, tau_lin), 0.0, 0.1)/p0_lin - 1) < 1e-5

# Acoustic modes: cubic law found from numerical minima, and Debye entropy.
p_num = [slope(lambda t: polarization(t, tau_mix), T, 0.05) for T in (4.0, 8.0)]
assert abs(p_num[1]/p_num[0] - 8) < 0.05
assert abs(heat_debye(5.0, theta_D)/(0.8*np.pi**4*(5/theta_D)**3) - 1) < 1e-5
S_quad = quad(lambda T: heat_debye(T, theta_D)/T, 1.0, 30.0)[0]
assert abs(S_quad/(entropy_debye(30.0, theta_D)-entropy_debye(1.0, theta_D)) - 1) < 1e-6

# Full oscillator free energy, without expansion in P^2.
mode_density = 15/volume_formula
gamma = a0/(mode_density*k_B)


def full_energy(P, T):
    s = np.sqrt(1 + gamma*P**2)
    return (-a0*tau_sat(Tc)*P**2/2 + b*P**4/4
            + mode_density*k_B*T*np.log(2*np.sinh(theta*s/T)))


def full_force_over_P(P, T):
    s = np.sqrt(1 + gamma*P**2)
    return -a0*tau_sat(Tc) + b*P**2 + a0*theta/np.tanh(theta*s/T)/s


def full_polarization(T):
    return brentq(full_force_over_P, 0.05, 2.0, args=(T,), xtol=1e-14)


assert abs(slope(lambda P: full_energy(P, 300.0), 0.4, 1e-4)
           / (0.4*full_force_over_P(0.4, 300.0)) - 1) < 1e-5
assert abs(slope(full_polarization, 6.0, 1.0)/p0_lin) < 1e-6
p_full_300 = slope(full_polarization, 300.0, 0.5)
p_sat_300 = pyro(300.0, tau_sat, slope_sat)
p_lin_300 = pyro(300.0, tau_lin, slope_lin)

# Adiabatic removal of the field; zero-field entropy from acoustic modes.
acoustic_density = 3/(2*volume_formula)
S_zero_field = lambda T: acoustic_density*k_B*entropy_debye(T, theta_D)


def entropy_drop(T, tau, tau_slope):
    """Entropy removed by applying the field at constant temperature."""
    return a0*tau_slope(T)/2*(polarization(T, tau, field)**2 - polarization(T, tau)**2)


T_start = brentq(lambda T: S_zero_field(T) - entropy_drop(T, tau_lin, slope_lin), 2, 60)
drop_lin = entropy_drop(T_start, tau_lin, slope_lin)
drop_mix = entropy_drop(T_start, tau_mix, slope_mix)
assert abs(drop_lin/(-pyro(T_start, tau_lin, slope_lin)*field) - 1) < 0.03


def final_temperature(T):
    target = S_zero_field(T) - entropy_drop(T, tau_mix, slope_mix)
    return brentq(lambda t: S_zero_field(t) - target, 0.5*T, T, xtol=1e-12)


for T in (2.0, 5.0, T_start):
    assert 0.9*T < final_temperature(T) < T
T_final = final_temperature(T_start)

T_90 = brentq(lambda T: slope_sat(T) - 0.9, 50, 800)
T_50 = brentq(lambda T: slope_sat(T) - 0.5, 30, 800)
T_cross = brentq(lambda T: (1-acoustic_share)*heat_einstein(T, theta)
                 - acoustic_share*heat_debye(T, theta_D), 10, 80)
P0_lin = polarization(0.0, tau_lin)
P0_sat = polarization(1.0, tau_sat)
S_pol = -a0*P0_lin**2/2

to_nC = 1e5  # C/m^2 to nC/cm^2
print("INPUTS (rough, lithium tantalate regime)")
print(f"Curie constant = {curie_constant:.3g} K")
print(f"transition temperature Tc = {Tc:.0f} K")
print(f"quartic coefficient b = {b:.3g} V m^5/C^3")
print(f"saturation temperature theta = {theta:.0f} K")
print(f"Debye temperature, acoustic branches = {theta_D:.0f} K")
print(f"acoustic share of a0 = {acoustic_share:.2f}")
print(f"volume per formula unit = {volume_formula*1e27:.3f} nm^3")
print(f"applied field = {field*1e-8:.2f} MV/cm")
print(f"rough breakdown field = {breakdown_field*1e-8:.2f} MV/cm")
print("DERIVED")
print(f"a0 = {a0:.4g} V m/(C K)")
print(f"mode quantum 2 k theta = {2*k_B*theta/q_e*1e3:.2f} meV")
print(f"tau(Tc), saturated = {tau_sat(Tc):.2f} K")
print("LIMIT T -> 0")
print(f"Ps(0), linear law = {P0_lin*100:.2f} uC/cm^2")
print(f"Ps(0), saturated law (at 1 K) = {P0_sat*100:.2f} uC/cm^2")
print(f"p(0), linear law = {p0_lin*to_nC:.2f} nC/(cm^2 K)")
print(f"p(0), linear law, converted = {p0_lin*1e6:.1f} uC/(m^2 K)")
print(f"polarization entropy at 0 K, linear = {S_pol*1e-3:.1f} mJ/(cm^3 K)")
print(f"same per formula unit = {S_pol*volume_formula/k_B:.3f} k")
print("T (K) | p linear | p saturated | p with acoustic, nC/(cm^2 K)")
for T in (10.0, 20.0, 50.0, 100.0, 200.0, 300.0, 600.0):
    values = [pyro(T, t, s)*to_nC for t, s in
              ((tau_lin, slope_lin), (tau_sat, slope_sat), (tau_mix, slope_mix))]
    print(f"{T:5.0f} | {values[0]:.2f} | {values[1]:.3g} | {values[2]:.3g}")
print("RANGE OF THE LINEAR LAW")
print(f"slope of a is 90% of a0 at T = {T_90:.1f} K")
print(f"slope of a is 50% of a0 at T = {T_50:.1f} K")
print(f"|p| linear over saturated at 300 K = {p_lin_300/p_sat_300:.3f}")
print("ADIABATIC FIELD REMOVAL")
print(f"start from which linear law reaches 0 K = {T_start:.2f} K")
print(f"entropy drop there, linear = {drop_lin*1e-3:.3f} mJ/(cm^3 K)")
print(f"entropy drop there, with acoustic = {drop_mix*1e-3:.5f} mJ/(cm^3 K)")
print(f"cooling there, with acoustic = {(T_start-T_final)*1e3:.2f} mK")
print("NEGLECTED EFFECTS")
print(f"acoustic part dominates slope of a below {T_cross:.1f} K")
print(f"gamma*Ps^2 at low T = {gamma*P0_sat**2:.4f}")
print(f"p at 300 K, full oscillator energy = {p_full_300*to_nC:.2f} nC/(cm^2 K)")
print(f"change of p from full energy = {100*(p_full_300/p_sat_300-1):.1f} %")
print(f"applied over breakdown field = {field/breakdown_field:.2f}")
print("all tests passed")
```

It prints:

```
INPUTS (rough, lithium tantalate regime)
Curie constant = 1.6e+05 K
transition temperature Tc = 900 K
quartic coefficient b = 2.1e+09 V m^5/C^3
saturation temperature theta = 150 K
Debye temperature, acoustic branches = 200 K
acoustic share of a0 = 0.10
volume per formula unit = 0.053 nm^3
applied field = 0.10 MV/cm
rough breakdown field = 0.30 MV/cm
DERIVED
a0 = 7.059e+05 V m/(C K)
mode quantum 2 k theta = 25.85 meV
tau(Tc), saturated = 908.32 K
LIMIT T -> 0
Ps(0), linear law = 55.00 uC/cm^2
Ps(0), saturated law (at 1 K) = 50.49 uC/cm^2
p(0), linear law = -30.56 nC/(cm^2 K)
p(0), linear law, converted = -305.6 uC/(m^2 K)
polarization entropy at 0 K, linear = -106.8 mJ/(cm^3 K)
same per formula unit = -0.410 k
T (K) | p linear | p saturated | p with acoustic, nC/(cm^2 K)
   10 | -30.73 | -2.8e-09 | -0.0323
   20 | -30.90 | -0.00229 | -0.253
   50 | -31.44 | -2.99 | -4.35
  100 | -32.41 | -16.7 | -17.8
  200 | -34.65 | -29.4 | -29.8
  300 | -37.42 | -34.9 | -35.1
  600 | -52.93 | -52.2 | -52.3
RANGE OF THE LINEAR LAW
slope of a is 90% of a0 at T = 265.4 K
slope of a is 50% of a0 at T = 100.6 K
|p| linear over saturated at 300 K = 1.071
ADIABATIC FIELD REMOVAL
start from which linear law reaches 0 K = 13.37 K
entropy drop there, linear = 3.035 mJ/(cm^3 K)
entropy drop there, with acoustic = 0.00758 mJ/(cm^3 K)
cooling there, with acoustic = 11.15 mK
NEGLECTED EFFECTS
acoustic part dominates slope of a below 43.1 K
gamma*Ps^2 at low T = 0.0460
p at 300 K, full oscillator energy = -33.90 nC/(cm^2 K)
change of p from full energy = -3.0 %
applied over breakdown field = 0.33
all tests passed
```
